# SCF convergence errors in energies and forces: orders, bound and threshold: verification in Python

```python
"""
Result under test: for a variational SCF energy E(R, x) with minimum x*, an error
d = x - x* gives
    energy error  e  = (1/2) d.H.d     (second order),   H = d2E/dx dx
    force error   df = - g^T d         (first order),    g = d2E/dx dR
and |df|^2 <= 2 lam e, with lam the top eigenvalue of Lambda = g^T H^-1 g.
To leading order, an energy error e <= F^2 / (2 lam) therefore guarantees |df| <= F.
R: nuclear coordinates (bohr).  x: virtual-occupied mixing, so that the occupied
coefficients are C_occ + C_virt x.  The force is -dE/dR at fixed coefficients.
System: CH4 with one stretched bond, RHF/6-31G*, Hartree atomic units.
"""
import numpy as np
import scipy.linalg as sla
from scipy import constants
from pyscf import gto, scf

ELEMENTS = ["C", "H", "H", "H", "H"]
NOCC = 5


class Geometry:
    """Integrals, energy and force for one nuclear geometry."""

    def __init__(self, coords):
        atoms = [(s, tuple(r)) for s, r in zip(ELEMENTS, coords.reshape(5, 3))]
        self.mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g*", verbose=0)
        self.S = self.mol.intor("int1e_ovlp")
        self.h = self.mol.intor("int1e_kin") + self.mol.intor("int1e_nuc")
        n = self.S.shape[0]
        eri = self.mol.intor("int2e").reshape(n, n, n, n)
        self.two = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
        self.enuc = self.mol.energy_nuc()

    def density(self, occ):
        return 2 * occ @ np.linalg.solve(occ.T @ self.S @ occ, occ.T)

    def fock(self, D):
        return self.h + (self.two @ D.ravel()).reshape(D.shape)

    def energy(self, occ):
        D = self.density(occ)
        return 0.5 * np.sum(D * (self.h + self.fock(D))) + self.enuc

    def force(self, occ):
        """Hellmann-Feynman plus Pulay force of any determinant."""
        F = self.fock(self.density(occ))
        w, U = sla.eigh(occ.T @ F @ occ, occ.T @ self.S @ occ)
        grad = scf.RHF(self.mol).nuc_grad_method()
        total = grad.grad_elec(w, occ @ U, 2 * np.ones(NOCC)) + grad.grad_nuc()
        return -np.asarray(total).ravel()

    def orbital_gradient(self, occ, virt):
        D = self.density(occ)
        right = self.fock(D) @ occ @ np.linalg.inv(occ.T @ self.S @ occ)
        return 4 * (virt.T @ (right - 0.5 * self.S @ D @ right)).ravel()

    def diagonalize(self, D):
        return sla.eigh(self.fock(D), self.S)

    def converge(self, D):
        for _ in range(300):
            eps, C = self.diagonalize(D)
            new = self.density(C[:, :NOCC])
            change = np.max(np.abs(new - D))
            D = new
            if change < 1e-11:
                return self.diagonalize(D)
        raise RuntimeError("SCF did not converge")


# ---------- reference state ----------
short_bond, long_bond = 2.05, 2.30
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
lengths = np.array([long_bond, short_bond, short_bond, short_bond])
R0 = np.vstack([np.zeros(3), axes * lengths[:, None]]).ravel()
ref = Geometry(R0)
guess = np.array(scf.hf.init_guess_by_minao(ref.mol))
eps, C = ref.converge(guess)
occ0, virt0 = C[:, :NOCC], C[:, NOCC:]
nvirt = virt0.shape[1]
nx = nvirt * NOCC
E0, f0 = ref.energy(occ0), ref.force(occ0)
D0 = ref.density(occ0)
bond = np.zeros(15)
bond[3:6] = axes[0]                      # stretched H moves along its bond


def trial(x):
    return occ0 + virt0 @ x.reshape(nvirt, NOCC)


# ---------- electronic Hessian from two-electron integrals ----------
eri = ref.mol.intor("int2e").reshape((C.shape[0],) * 4)
ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, occ0, virt0, occ0, virt0,
                 optimize=True)
oovv = np.einsum("pqrs,pi,qj,ra,sb->ijab", eri, occ0, occ0, virt0, virt0,
                 optimize=True)
coupling = (4 * ovov.transpose(1, 0, 3, 2) - oovv.transpose(2, 0, 3, 1)
            - ovov.transpose(3, 0, 1, 2)).reshape(nx, nx)
gaps = (eps[NOCC:, None] - eps[None, :NOCC]).ravel()
M = np.diag(gaps) + coupling
H = 4 * M
lowest = np.linalg.eigvalsh(H)[0]
assert lowest > 0, "reference must be a minimum"

# ---------- mixed derivative g from orbital gradients at moved nuclei ----------
step = 1e-3
g = np.zeros((nx, 15))
for q in range(15):
    move = np.zeros(15)
    move[q] = step
    g[:, q] = (Geometry(R0 + move).orbital_gradient(occ0, virt0)
               - Geometry(R0 - move).orbital_gradient(occ0, virt0)) / (2 * step)
Lam = g.T @ np.linalg.solve(H, g)
Lam = 0.5 * (Lam + Lam.T)
lam_all, modes = np.linalg.eigh(Lam)
lam, worst_mode = lam_all[-1], modes[:, -1]
lam_bond = bond @ Lam @ bond

# ---------- force formula away from convergence ----------
rng = np.random.default_rng(7)
x_unit = rng.normal(size=nx)
x_unit /= np.linalg.norm(x_unit)
direction = rng.normal(size=15)
direction /= np.linalg.norm(direction)
rough = trial(0.05 * x_unit)
hfd = 3e-4
slope = (Geometry(R0 + hfd * direction).energy(rough)
         - Geometry(R0 - hfd * direction).energy(rough)) / (2 * hfd)
formula_gap = abs(ref.force(rough) @ direction + slope)
assert formula_gap < 1e-6

# ---------- leading coefficients against direct evaluation ----------
t = 1e-3
plus, minus = trial(t * x_unit), trial(-t * x_unit)
e_even = 0.5 * (ref.energy(plus) + ref.energy(minus)) - E0
e_pred = 0.5 * t**2 * x_unit @ H @ x_unit
assert abs(e_even / e_pred - 1) < 1e-4
f_odd = 0.5 * (ref.force(plus) - ref.force(minus))
f_pred = -t * g.T @ x_unit
assert np.linalg.norm(f_odd - f_pred) < 1e-4 * np.linalg.norm(f_pred)


def scf_output_x(occ):
    new = ref.diagonalize(ref.density(occ))[1][:, :NOCC]
    Y = C.T @ ref.S @ new
    return (Y[NOCC:] @ np.linalg.inv(Y[:NOCC])).ravel()


res_odd = 0.5 * (scf_output_x(plus) - scf_output_x(minus)) - t * x_unit
res_pred = -t * (M @ x_unit) / gaps
assert np.linalg.norm(res_odd - res_pred) < 1e-4 * np.linalg.norm(res_pred)

# ---------- orders of the errors ----------
x_null = x_unit - g @ np.linalg.lstsq(g, x_unit, rcond=1e-6)[0]
x_null /= np.linalg.norm(x_null)
amplitudes = [0.008, 0.004, 0.002, 0.001]
table = []
for a in amplitudes:
    occ = trial(a * x_unit)
    D = ref.density(occ)
    Dout = ref.density(ref.diagonalize(D)[1][:, :NOCC])
    residual = np.linalg.norm(C.T @ ref.S @ (Dout - D) @ ref.S @ C)
    table.append([residual, ref.energy(occ) - E0,
                  np.linalg.norm(ref.force(occ) - f0),
                  np.linalg.norm(ref.force(trial(a * x_null)) - f0)])
table = np.array(table)
orders = np.log2(table[-2] / table[-1])
assert abs(orders[0] - 1) < 0.02 and abs(orders[1] - 2) < 0.02
assert abs(orders[2] - 1) < 0.02 and abs(orders[3] - 2) < 0.05

# ---------- Lambda as softening of the force constant ----------
stretched, squeezed = Geometry(R0 + step * bond), Geometry(R0 - step * bond)
k_frozen = -bond @ (stretched.force(occ0) - squeezed.force(occ0)) / (2 * step)
occ_s = stretched.converge(D0)[1][:, :NOCC]
occ_q = squeezed.converge(D0)[1][:, :NOCC]
k_relaxed = -bond @ (stretched.force(occ_s) - squeezed.force(occ_q)) / (2 * step)
assert abs((k_frozen - k_relaxed) / lam_bond - 1) < 1e-4

# ---------- orbitals reused from a displaced geometry ----------
stale = []
for s in (0.1, 0.01, 0.001):
    old = Geometry(R0 + s * bond).converge(D0)[1][:, :NOCC]
    stale.append((s, ref.energy(old) - E0, bond @ (ref.force(old) - f0)))
s, e_s, f_s = stale[-1]
assert abs(f_s / (s * lam_bond) - 1) < 0.01
assert abs(f_s**2 / (2 * lam_bond * e_s) - 1) < 0.01

# ---------- threshold, attained by the worst error ----------
F_target = 1e-4
e_max = F_target**2 / (2 * lam)
x_worst = np.linalg.solve(H, g @ worst_mode)
x_worst *= np.sqrt(2 * e_max / (x_worst @ H @ x_worst))
e_worst = ref.energy(trial(x_worst)) - E0
f_worst = np.linalg.norm(ref.force(trial(x_worst)) - f0)
assert abs(e_worst / e_max - 1) < 1e-3
assert abs(f_worst / F_target - 1) < 1e-3

# ---------- a real undamped Roothaan run ----------
mu = sla.eigh(M, np.diag(gaps), eigvals_only=True)
rho = np.max(np.abs(1 - mu))
assert rho < 1
errors, force_errors = [], []
D = guess
for _ in range(25):
    occ = ref.diagonalize(D)[1][:, :NOCC]
    D = ref.density(occ)
    errors.append(ref.energy(occ) - E0)
    force_errors.append(np.linalg.norm(ref.force(occ) - f0))
# window: small enough for leading order, large enough to stand above rounding
window = [k for k in range(24) if errors[k] < 1e-5 and errors[k + 1] > 1e-10]
assert len(window) >= 2
for k in window:
    assert force_errors[k] <= 1.05 * np.sqrt(2 * lam * errors[k])
    assert errors[k + 1] <= 1.05 * rho**2 * errors[k]
    drop = errors[k] - errors[k + 1]
    assert errors[k + 1] <= 1.05 * rho**2 / (1 - rho**2) * drop
change_max = e_max * (1 - rho**2) / rho**2


def stop_index(limit):
    return next(k + 1 for k in range(24)
                if abs(errors[k] - errors[k + 1]) <= limit)


k_rule, k_plain = stop_index(change_max), stop_index(1e-6)
assert force_errors[k_rule] <= F_target

# ---------- report ----------
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_ang = constants.physical_constants["Bohr radius"][0] * 1e10
print("CH4, RHF/6-31G*; basis functions:", C.shape[0], " parameters x:", nx)
print(f"C-H bonds: three {short_bond:.2f}, one {long_bond:.2f} bohr")
print(f"converged energy: {E0:.8f} hartree")
print(f"force on stretched H along bond: {f0 @ bond:.6f} hartree/bohr")
print(f"lowest eigenvalue of H: {lowest:.4f} hartree")
print(f"nonconverged force vs energy slope: {formula_gap:.1e} hartree/bohr")
print("Scaled error: |x|, density residual, e (hartree), |df|,")
print("  |df| for an error with g^T d = 0 (hartree/bohr)")
for a, row in zip(amplitudes, table):
    print(f"  {a:.3f}  " + "  ".join(f"{v:.4e}" for v in row))
print("orders from last halving: " + "  ".join(f"{o:.3f}" for o in orders))
print("Force constants along the stretched bond (hartree/bohr^2)")
print(f"  frozen coefficients: {k_frozen:.6f}")
print(f"  relaxed: {k_relaxed:.6f}")
print(f"  difference: {k_frozen - k_relaxed:.6f}")
print(f"  Lambda along bond: {lam_bond:.6f}")
print("Reused orbitals: s (bohr), e (hartree), df along bond (hartree/bohr)")
for s, e_s, f_s in stale:
    print(f"  {s:.3f}  {e_s:.4e}  {f_s:.4e}")
print(f"largest eigenvalue lam: {lam:.5f} hartree/bohr^2")
print(f"carbon share, same for each eigenvector of the degenerate pair: {np.sum(worst_mode[:3]**2):.3f}")
print(f"force target: {F_target:.1e} hartree/bohr"
      f" = {F_target * hartree_ev / bohr_ang:.3e} eV/angstrom")
print(f"allowed energy error: {e_max:.4e} hartree = {e_max * hartree_ev:.3e} eV")
print(f"worst error, measured e: {e_worst:.4e} hartree")
print(f"worst error, measured |df|: {f_worst:.4e} hartree/bohr")
print(f"worst |df| at e = 1e-6 hartree: {np.sqrt(2e-6 * lam):.3e} hartree/bohr")
print(f"spectral radius rho: {rho:.4f}   rho^2: {rho**2:.4f}")
print(f"allowed last energy change: {change_max:.4e} hartree")
print("Roothaan run: k, e_k, E_k - E_(k+1) (hartree),")
print("  |df|, bound sqrt(2 lam e_k) (hartree/bohr)")
for k in range(24):
    if errors[k] < 1e-10 or k >= 16:
        break
    print(f"  {k + 1:2d}  {errors[k]:.3e}  {errors[k] - errors[k + 1]:.3e}"
          f"  {force_errors[k]:.3e}  {np.sqrt(2 * lam * errors[k]):.3e}")
print(f"stop by derived rule: k = {k_rule + 1},"
      f" |df| = {force_errors[k_rule]:.3e} hartree/bohr")
print(f"stop at change 1e-6 hartree: k = {k_plain + 1},"
      f" |df| = {force_errors[k_plain]:.3e} hartree/bohr")
print("success")
```

Running it gives:

```
CH4, RHF/6-31G*; basis functions: 22  parameters x: 85
C-H bonds: three 2.05, one 2.30 bohr
converged energy: -40.18535709 hartree
force on stretched H along bond: -0.066534 hartree/bohr
lowest eigenvalue of H: 2.0334 hartree
nonconverged force vs energy slope: 1.5e-09 hartree/bohr
Scaled error: |x|, density residual, e (hartree), |df|,
  |df| for an error with g^T d = 0 (hartree/bohr)
  0.008  1.9266e-02  4.4950e-04  1.9958e-03  1.8852e-04
  0.004  9.6345e-03  1.1238e-04  9.7026e-04  4.7124e-05
  0.002  4.8177e-03  2.8096e-05  4.7843e-04  1.1780e-05
  0.001  2.4089e-03  7.0239e-06  2.3757e-04  2.9449e-06
orders from last halving: 1.000  2.000  1.010  2.000
Force constants along the stretched bond (hartree/bohr^2)
  frozen coefficients: 0.260904
  relaxed: 0.171693
  difference: 0.089212
  Lambda along bond: 0.089212
Reused orbitals: s (bohr), e (hartree), df along bond (hartree/bohr)
  0.100  4.2895e-04  8.7689e-03
  0.010  4.4436e-06  8.9062e-04
  0.001  4.4589e-08  8.9197e-05
largest eigenvalue lam: 0.32762 hartree/bohr^2
carbon share, same for each eigenvector of the degenerate pair: 0.687
force target: 1.0e-04 hartree/bohr = 5.142e-03 eV/angstrom
allowed energy error: 1.5262e-08 hartree = 4.153e-07 eV
worst error, measured e: 1.5262e-08 hartree
worst error, measured |df|: 1.0000e-04 hartree/bohr
worst |df| at e = 1e-6 hartree: 8.095e-04 hartree/bohr
spectral radius rho: 0.4189   rho^2: 0.1755
allowed last energy change: 7.1692e-08 hartree
Roothaan run: k, e_k, E_k - E_(k+1) (hartree),
  |df|, bound sqrt(2 lam e_k) (hartree/bohr)
   1  7.567e-03  7.112e-03  2.003e-02  7.042e-02
   2  4.549e-04  4.220e-04  4.046e-03  1.727e-02
   3  3.293e-05  3.017e-05  1.704e-03  4.645e-03
   4  2.767e-06  2.500e-06  4.218e-04  1.346e-03
   5  2.665e-07  2.372e-07  2.110e-04  4.179e-04
   6  2.936e-08  2.571e-08  6.048e-05  1.387e-04
   7  3.651e-09  3.152e-09  2.981e-05  4.891e-05
   8  4.994e-10  4.263e-10  9.086e-06  1.809e-05
stop by derived rule: k = 7, |df| = 2.981e-05 hartree/bohr
stop at change 1e-6 hartree: k = 6, |df| = 6.048e-05 hartree/bohr
success
```
